# Thomas–Fermi solution for a delta-doped sheet: P in a four-valley Ge model

## 1. Premises

1. Donors lie in the plane $z=0$ with areal density $N_{2D}$, smeared into a uniform sheet. All are ionised. The host holds no other fixed charge.
2. $T=0$. Electrons occupy $g$ equivalent parabolic valleys, each with principal masses $m_l, m_t, m_t$ and spin degeneracy 2. All valleys share one band edge.
3. $V(z)$ is the electron's potential energy at the band edge: band edge plus electrostatic (Hartree) energy. Exchange and correlation are left out. The permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ is uniform.
4. Thomas–Fermi: at each $z$ the density is that of a uniform gas with local Fermi energy $E_F-V(z)$.
5. $E_F-V>0$ at finite $z$. Both $E_F-V$ and its slope tend to zero as $|z|\to\infty$.

**Mass and units.** Let $m_d=(m_l m_t^2)^{1/3}$ be the density-of-states mass of one valley. Define

$$a^*=\frac{4\pi\varepsilon\hbar^2}{m_d e^2},\qquad Ry^*=\frac{\hbar^2}{2m_d a^{*2}} .$$

Then $e^2/\varepsilon = 8\pi\,Ry^*a^*$. From here to the end of Section 6, lengths are in $a^*$, energies in $Ry^*$, areal densities in $a^{*-2}$ and volume densities in $a^{*-3}$. Write $u(z)=E_F-V(z)$.

## 2. Local density

In one valley the occupied states fill an ellipsoid with semi-axes $k_i=\sqrt{(m_i/m_d)\,u}$. Its volume is

$$\frac{4\pi}{3}k_1k_2k_3=\frac{4\pi}{3}u^{3/2},$$

because $m_lm_t^2=m_d^3$. Multiply by $2g/(2\pi)^3$:

$$n=\frac{g}{3\pi^2}\,u^{3/2}. \tag{1}$$

The anisotropy enters the density through $m_d$ alone.

## 3. Poisson equation

The charge density is $e[N_{2D}\delta(z)-n]$. The potential energy of an electron is $-e$ times the electrostatic potential, so

$$V''=8\pi\,[N_{2D}\delta(z)-n].$$

With $u''=-V''$ and (1),

$$u''=C\,u^{3/2}-8\pi N_{2D}\,\delta(z),\qquad C=\frac{8g}{3\pi}. \tag{2}$$

Integrating across the sheet, with $u$ continuous:

$$u'(0^+)-u'(0^-)=-8\pi N_{2D}. \tag{3}$$

## 4. Integration

**First integral.** For $z\neq0$ multiply (2) by $u'$ and integrate:

$$\tfrac12u'^2=\tfrac25C\,u^{5/2}+\text{const}.$$

Premise 5 makes the constant zero on each side.

**Sign.** For $z>0$, $u''>0$, so $u'$ rises towards its limit 0. Hence $u'<0$. By the same argument $u'>0$ for $z<0$. On the right,

$$u'=-\sqrt{\tfrac{4C}{5}}\;u^{5/4}.$$

**Second integral.** Divide by $-4u^{5/4}$:

$$\frac{d}{dz}u^{-1/4}=\sqrt{\frac{C}{20}}=\sqrt a,\qquad a\equiv\frac{C}{20}=\frac{2g}{15\pi}.$$

Therefore $u^{-1/4}=\sqrt a\,(z+s)$ with a constant $s>0$. The left side gives the same form in $|z|$, and continuity of $u$ at $z=0$ gives the same $s$. Put $z_0=as$:

$$\boxed{E_F-V(z)=\frac{1}{a^2(|z|+s)^4}=\frac{a^2}{(a|z|+z_0)^4}} \tag{4}$$

**Fixing $z_0$.** From (4), $u'(0^\pm)=\mp4/(a^2s^5)$. Insert in (3):

$$\frac{8}{a^2s^5}=8\pi N_{2D}\;\Rightarrow\; s=(\pi a^2N_{2D})^{-1/5},$$

$$\boxed{z_0=\left(\frac{a^3}{\pi N_{2D}}\right)^{1/5},\qquad a=\frac{2g}{15\pi}} \tag{5}$$

For one valley, $a=2/(15\pi)$. For four valleys, $a=8/(15\pi)$.

## 5. Consequences

**Depth.** At the sheet

$$E_F-V(0)=\frac{a^2}{z_0^4}=a^{-2/5}(\pi N_{2D})^{4/5}.$$

The depth scales as $N_{2D}^{4/5}$.

**Density.** Put (4) in (1):

$$n(z)=\frac{1125\,\pi}{8g^2\,(|z|+s)^6}. \tag{6}$$

For $|z|\gg s$ this falls as $|z|^{-6}$, with a prefactor independent of $N_{2D}$.

**Neutrality.** Integrate (6) over both sides:

$$\int_{-\infty}^{\infty}n\,dz=\frac{225\,\pi}{4g^2s^5}=\frac{1}{\pi a^2s^5}=N_{2D}.$$

The electrons balance the donors. Since $n(z)=n(0)\,[s/(|z|+s)]^6$, the same integral equals $2n(0)s/5$, so

$$n(0)=\frac{5N_{2D}}{2s}.$$

**Width.** The fraction of electrons within $|z|<d$ is $1-[s/(s+d)]^5$. Half of them lie within

$$d_{1/2}=(2^{1/5}-1)\,s .$$

Both $s$ and $d_{1/2}$ scale as $N_{2D}^{-1/5}$: a denser sheet binds its electrons in a narrower layer.

## 6. WKB subband count

**Mass along the normal.** Let $W$ be the inverse-mass tensor of a valley, $\mathbf k_\parallel$ the in-plane wavevector measured from the valley centre, and $\mathbf w=(W_{xz},W_{yz})$. Completing the square in ordinary units, the kinetic energy is

$$\frac{\hbar^2}{2}W_{zz}\left(k_z+\frac{\mathbf w\cdot\mathbf k_\parallel}{W_{zz}}\right)^2+Q(\mathbf k_\parallel),$$

where $Q$ is a positive definite quadratic form. The shift of $k_z$ is a phase factor in the envelope function and leaves the levels unchanged. Subband minima thus lie at $\mathbf k_\parallel=0$, and the confinement mass is $m_z=1/W_{zz}$.

Take the valley axes along $\langle111\rangle$ and the sheet normal along $[001]$. Each axis makes an angle with $\cos^2\theta=1/3$ to the normal, so all valleys have

$$\frac1{m_z}=\frac13\left(\frac1{m_l}+\frac2{m_t}\right).$$

**Count.** WKB assigns one level to each area $2\pi$ of the $(z,k_z)$ plane. At the Fermi level $|k_z|\le\sqrt{(m_z/m_d)\,u}$. The estimated number of subband minima below $E_F$ in one valley, spin not counted, is

$$\nu=\frac1\pi\int_{-\infty}^{\infty}\sqrt{\frac{m_z}{m_d}\,u}\;dz
=\frac{2}{\pi a s}\sqrt{\frac{m_z}{m_d}}
=\frac{15}{g}\,\frac{a}{z_0}\sqrt{\frac{m_z}{m_d}}. \tag{7}$$

The last step uses $s=z_0/a$ and $2/(\pi a)=15/g$. Summed over the $g$ valleys:

$$\boxed{g\nu=15\,\frac{a}{z_0}\sqrt{\frac{m_z}{m_d}}}$$

For isotropic valleys the root is 1 and the total is $15a/z_0$. The count grows as $N_{2D}^{1/5}$.

## 7. Illustration: P sheet in Ge

**Inputs**

- Sheet density $N_{2D}$ = 10¹³ cm$^{-2}$, normal $[001]$, $g=4$ valleys along $\langle111\rangle$.
- Static dielectric constant $\varepsilon_r$ = 16.2 (compiled value, 300 K, Ioffe Institute), used as the constant of the $T=0$ model.
- Assumed valley masses: $m_l$ = 1.6 $m_e$ and $m_t$ = 0.08 $m_e$. The results below belong to this model.

**Units.** The masses give $m_d$ = 0.217 $m_e$ and $m_z$ = 0.117 $m_e$. Hence $a^*$ = 3.95 nm and $Ry^*$ = 11.3 meV.

**Dimensionless solution.** $N_{2D}a^{*2}$ = 1.56. With $a=8/(15\pi)$ = 0.170, equation (5) gives $z_0$ = 0.251 and $s=z_0/a$ = 1.48.

**Results in ordinary units**

| Quantity | Value |
|---|---|
| Depth $E_F-V(0)$ | 81.5 meV |
| Length $s$ | 5.84 nm |
| Half-population distance $d_{1/2}$ | 0.868 nm |
| Peak density $n(0)$ | 4.28 × 10¹⁹ cm$^{-3}$ |
| WKB count per valley $\nu$ | 1.86 |
| WKB count over four valleys $4\nu$ | 7.44 |

**Check by Gauss's law.** The slope of $V$ just outside the sheet must be $e^2N_{2D}/(2\varepsilon)$ = 55.8 meV/nm. The solution gives $4[E_F-V(0)]/s$ = 55.8 meV/nm, in agreement.